\section*{Why an aluminium-gated oxide can be passivated in nitrogen alone}

\section{The missing hydrogen source}

A silicon wafer carries a thermally grown oxide and, on top of it, an aluminium gate. At the silicon surface some silicon atoms have three bonds to their neighbours and one unpaired electron. These dangling bonds trap charge. Hydrogen can remove the trap by forming a Si--H bond, and one usual way to provide it is to anneal in a gas that contains hydrogen. Yet an aluminium-gated oxide can also be passivated in nitrogen. Since $\mathrm{N_2}$ contains no hydrogen, the source must be elsewhere.

It lies under the gate. Before the metal is deposited, the oxide surface can hold adsorbed water and silanol groups, SiOH. Hot aluminium takes their oxygen and releases their hydrogen. Nitrogen serves as an inert ambient that carries heat and keeps oxygen away. Two questions then have to be separated: whether a trace of water contains enough hydrogen, and whether that hydrogen stays near the defects long enough to react.

\section{Balancing the reaction}

Write the reaction with unknown positive coefficients,
\begin{equation}
a\,\mathrm{Al}+b\,\mathrm{H_2O}\longrightarrow c\,\mathrm{Al_2O_3}+e\,\mathrm{H_2}.
\end{equation}
Conservation of aluminium, oxygen and hydrogen gives
\begin{equation}
a=2c,\qquad b=3c,\qquad 2b=2e .
\end{equation}
The last two relations give $e=b=3c$. Choosing $c=1$ fixes the overall scale:
\begin{equation}
2\,\mathrm{Al}+3\,\mathrm{H_2O}\longrightarrow \mathrm{Al_2O_3}+3\,\mathrm{H_2}. \label{water}
\end{equation}
Three water molecules release six hydrogen atoms, or two atoms per molecule. If the hydrogen leaves unpaired, $3\,\mathrm{H_2}$ is replaced by $6\,\mathrm{H}$ and the count is unchanged. The balance cannot tell which species leaves.

For silanol, let SiOH denote a surface group whose other three silicon bonds belong to the oxide network. A possible net reaction is
\begin{equation}
2\,\mathrm{Al}+6\,\mathrm{SiOH}\longrightarrow
\mathrm{Al_2O_3}+3\,\mathrm{SiOSi}+3\,\mathrm{H_2}.
\end{equation}
Of the six oxygen atoms, three enter alumina and three form Si--O--Si bridges. Each silanol group supplies one hydrogen atom. Two silanols are therefore equivalent to one water molecule.

\section{How much water is enough?}

Let $N_w$ be the number of water molecules per area that react, and $N_0$ the initial number of dangling bonds per area. The hydrogen supply and the aluminium consumption are
\begin{equation}
N_{\mathrm H}=2N_w,\qquad N_{\mathrm{Al}}=\tfrac23N_w. \label{supply}
\end{equation}
If each defect needs one atom, the fraction of released atoms that must be captured is $N_0/(2N_w)$.

Take $N_0=10^{12}\ \mathrm{cm^{-2}}$, a rough value for an unpassivated interface, and a water monolayer of roughly $10^{15}\ \mathrm{cm^{-2}}$. Suppose that one percent of a monolayer remains under the gate and reacts. Then
\begin{align}
N_w&=0.01\times10^{15}=10^{13}\ \mathrm{cm^{-2}},\\
N_{\mathrm H}&=2\times10^{13}\ \mathrm{cm^{-2}},\qquad
\frac{N_{\mathrm H}}{N_0}=20 .
\end{align}
Capturing 5\% of the atoms would suffice. The break-even coverage is 0.05\% of a monolayer if both atoms of each molecule are used, and 0.1\% if one is used. The water at one percent coverage weighs about $0.3\ \mathrm{ng/cm^2}$.

The metal is not the limiting reactant. Equation (\ref{supply}) gives $6.7\times10^{12}$ consumed aluminium atoms per $\mathrm{cm^2}$, a fraction $2.2\times10^{-6}$ of a 500 nm film. Averaged over the area this is about 0.001 nm of metal, so a trace reaction can passivate the interface without a visible loss of gate material.

\section{What the energy permits}

The hydrogen might leave as free atoms or as molecules. An energy balance shows what each outcome costs. Let $E_a$ and $E_w$ be the positive energies released when one formula unit of alumina and one molecule of water vapour form from their elements. Rough values are $E_a=17.4$ eV and $E_w=2.5$ eV. Reaction (\ref{water}) destroys three waters, which costs $3E_w$, and forms one alumina unit, which returns $E_a$:
\begin{equation}
\Delta E_{\mathrm{H_2}}=3E_w-E_a=7.5-17.4=-9.9\ \mathrm{eV}.
\end{equation}
The reaction to $\mathrm{H_2}$ is strongly downhill. To obtain six free atoms, three molecules must also be split. With a rough bond energy $D_{\mathrm H}=4.5$ eV, the cost per atom is
\begin{equation}
\epsilon_{\mathrm H}=\frac{\Delta E_{\mathrm{H_2}}+3D_{\mathrm H}}{6}
=\frac{-9.9+13.5}{6}=0.6\ \mathrm{eV}.
\end{equation}
Turning all the hydrogen into free atoms is thus uphill in energy, but much less so than cracking $\mathrm{H_2}$, which costs $D_{\mathrm H}/2=2.25$ eV per atom. If an atom then binds to silicon with a rough energy $B=2.8$ eV, the total becomes $0.6-2.8=-2.2$ eV per atom. This $B$ is the value used below as the barrier for thermal breaking of the bond inside the oxide. The bond energy referred to a free atom in vacuum is larger, roughly 3.4 eV for the small cluster $\mathrm{(SiH_3)_3Si{-}H}$ in a density-functional estimate, which makes the total more negative. Binding at the defect repays the cost of the free atom.

These are energies, not free energies: entropy and the gas pressures are left out, and so are reaction barriers. The balance also starts from water vapour. For adsorbed water, the cost per free atom rises by half the energy that binds one molecule to the oxide. The bond energy was checked by a CCSD calculation in the cc-pVTZ basis with harmonic zero-point motion, which gave 4.42 eV from a three-point fit of the potential curve; a finer fit gives 4.43 eV. CCSD includes all correlation of two electrons within the chosen basis; the finite basis, a small anharmonic correction of about 0.003 eV and thermal corrections remain. Going to the larger cc-pVQZ basis raises the value by about 0.03 eV. The difference from the rough input, less than 0.1 eV, does not alter the signs above.

\section{A model in which all hydrogen pairs}

Since the balance does not identify the released species, let all the hydrogen pair into molecules. Suppose that one molecule passivates one defect and that its second atom is then lost:
\begin{equation}
\mathrm{H_2}+\text{defect}\longrightarrow\text{passivated defect}+\mathrm H. \label{step}
\end{equation}
This wastes half of the supply. It also assumes that the freed atom does not attack a passivated site, a restriction examined below.

Let $N(t)$ be the density of unpassivated defects and $M(t)$ the number of $\mathrm{H_2}$ molecules per area in an oxide of thickness $d$. Their volume concentration is $M/d$ if they are spread evenly through the oxide. With passivation coefficient $k$ and retention time $\tau$,
\begin{align}
\frac{dN}{dt}&=-\frac{k}{d}MN,\label{N}\\
\frac{dM}{dt}&=-\frac{k}{d}MN-\frac M\tau. \label{M}
\end{align}
The common term removes one defect and one molecule together. The last term describes escape. The water is assumed to have reacted at $t=0$, so the times below exclude the time needed to produce the hydrogen.

\subsection*{No escape}

For $\tau\to\infty$, subtracting (\ref{N}) from (\ref{M}) gives $d(M-N)/dt=0$. Define $y=N/N_0$, $m=M_0/N_0$ and $\kappa=kN_0/d$. Then $M/N_0=y+m-1$, and (\ref{N}) becomes
\begin{equation}
\frac{dy}{dt}=-\kappa y(y+m-1).
\end{equation}
For $m\ne1$, partial fractions give
\begin{equation}
\frac1{y(y+m-1)}=\frac1{m-1}\left(\frac1y-\frac1{y+m-1}\right).
\end{equation}
Integrating from $y(0)=1$, where $y/(y+m-1)=1/m$, yields
\begin{equation}
\ln\frac{my}{y+m-1}=-\kappa(m-1)t.
\end{equation}
Exponentiating and solving the resulting linear equation for $y$,
\begin{equation}
\frac{N}{N_0}=\frac{m-1}{m\,e^{\kappa(m-1)t}-1}. \label{closed}
\end{equation}

The limits show the role of supply. For $m>1$ all defects are eventually passivated. For $m<1$ the exponential vanishes at long times and a fraction $1-m$ remains: no anneal time can replace the missing hydrogen. For $m=1$ the differential equation gives $y=1/(1+\kappa t)$, a slow approach to zero. For $m\gg1$, (\ref{closed}) is close to $e^{-\kappa(m-1)t}$, which reduces to $e^{-\kappa mt}$ while $\kappa t\ll1$. Numerical integration for $m=0.5$ over 1800 s left half of the defects, as predicted.

\subsection*{Escape from a large pool}

When $m\gg1$, the defects barely deplete the molecules. Equation (\ref{M}) then gives $M=M_0e^{-t/\tau}$. Inserting this into (\ref{N}) and integrating,
\begin{equation}
\ln\frac N{N_0}=-\frac{kM_0}{d}\int_0^t e^{-t'/\tau}dt'
=-\frac{kM_0\tau}{d}\left(1-e^{-t/\tau}\right).
\end{equation}
At long times the residual fraction is $\exp(-kM_0\tau/d)$. Leaving one percent requires
\begin{equation}
\tau_{99}=\frac{d\ln100}{kM_0}. \label{tau}
\end{equation}
The product $M_0\tau$ matters. A plentiful supply that leaves at once can fail, while a smaller one that stays can succeed, provided it still exceeds the number of defects.

\section{A 450 $^\circ$C anneal}

Consider 100 nm of oxide annealed for 1800 s at 723 K. The thermal energy is $k_BT=0.0623$ eV. Rough parameters for passivation by molecular hydrogen are a prefactor $10^{-7}\ \mathrm{cm^3/s}$ and a barrier of 1.5 eV:
\begin{equation}
k=10^{-7}e^{-1.5/0.0623}\approx3.5\times10^{-18}\ \mathrm{cm^3/s}.
\end{equation}
One percent of a water monolayer gives $M_0=10^{13}\ \mathrm{cm^{-2}}$. With $d=10^{-5}$ cm, the initial concentration is $10^{18}\ \mathrm{cm^{-3}}$ and the initial rate is $kM_0/d=3.5\ \mathrm{s^{-1}}$.

Here $m=10$ and $\kappa=0.352\ \mathrm{s^{-1}}$. Setting $N/N_0=0.01$ in (\ref{closed}) gives $10e^{9\kappa t}-1=900$, hence
\begin{equation}
t_{99}=\frac{\ln90.1}{9\times0.352}\approx1.4\ \mathrm{s}.
\end{equation}
The large-pool law (\ref{tau}) asks for a retention time of $4.605/3.52=1.3$ s. Integration with the finite pool gives 1.45 s, because the defects use up to a tenth of the molecules.

Real defects do not share one barrier. With a Gaussian spread of standard deviation 0.06 eV, the time to 99\% rises to 4.4 s. A barrier two standard deviations above the mean lowers the rate by $e^{0.12/0.0623}\approx6.9$. After 4.4 s, neglecting depletion, an average site has a residual probability $e^{-15.6}$, but such a slow site still has $e^{-15.6/6.9}\approx0.1$. The slow tail sets the time. The required retention time is 4.5 s, close to the 4.4 s found without escape: both cases need the same time integral of $M$, and the defects use at most a tenth of the molecules.

Within this model the reaction is fast compared with the half-hour anneal. Adding 0.2 eV to all barriers would multiply the times by $e^{0.2/0.0623}\approx25$. Passivation would then take about 110 s, still well within the anneal, but the hydrogen would have to be retained 25 times longer. The full numerical output is given after the text.

\section{Where the hydrogen can escape}

\subsection*{At the rim}

A rough diffusion coefficient for $\mathrm{H_2}$ in the oxide at this temperature is $D=4.4\times10^{-7}\ \mathrm{cm^2/s}$. Crossing the oxide takes about
\begin{equation}
\frac{d^2}{D}=\frac{10^{-10}}{4.4\times10^{-7}}\approx2.3\times10^{-4}\ \mathrm s,
\end{equation}
far less than the reaction time. This supports the uniform concentration across the thickness used above.

Sideways escape is slower. Let the gate be a disc of radius $R$, and let its surroundings remove every molecule that reaches the rim. The concentration obeys $\partial c/\partial t=D\nabla^2c$ with $c(R)=0$. Try $c=f(r)e^{-t/\tau_R}$; then
\begin{equation}
f''+\frac1r f'+\frac1{D\tau_R}f=0.
\end{equation}
The solution finite at the centre is $J_0(r/\sqrt{D\tau_R})$. The boundary condition sets the argument at $R$ to a zero of $J_0$. The first, $j=2.405$, gives the slowest decay:
\begin{equation}
\tau_R=\frac{R^2}{j^2D}. \label{rim}
\end{equation}
For $R=0.5$ mm this is about 990 s, ample compared with 4.5 s. Near the edge hydrogen leaves earlier. During the passivation time $t_s=4.4$ s of the defects with spread barriers, depletion reaches inward by about $\sqrt{Dt_s}\approx14\ \mu\mathrm m$. At that time about a tenth of the defects in this strip are still unpassivated. Molecules from the interior keep crossing it, however, so most of the strip reaches the one percent target later. If the molecules used by the defects are neglected, integrating the diffusion equation over all time, from a uniform initial concentration $c_0$, gives
\begin{equation}
\int_0^\infty\frac{c}{c_0}\,dt=\frac{R^2-r^2}{4D}.
\end{equation}
For the 0.5 mm radius this falls below the required 4.5 s only within about $1\ \mu\mathrm m$ of the rim.

Since $\tau_R\propto R^2$, equating it with 4.5 s gives $R\approx34\ \mu\mathrm m$. At that radius the centre is passivated but the outer part is not: averaged over the disc, about 7\% of the defects remain. An average of one percent needs $R\approx90\ \mu\mathrm m$. Smaller isolated gates miss that target by the molecular route under this boundary condition. Surroundings that hold or supply hydrogen would relax that limit.

\subsection*{Through the aluminium}

The metal is the more serious leak. At about 1 atm of $\mathrm{H_2}$, take a rough dissolved fraction of $2\times10^{-7}$ hydrogen atoms per aluminium atom and a diffusion coefficient of $10^{-5}\ \mathrm{cm^2/s}$. With $6.0\times10^{22}$ aluminium atoms per $\mathrm{cm^3}$ and a perfect sink at the outer face, the flux through 500 nm is
\begin{equation}
\Phi=\frac{10^{-5}\times6.0\times10^{22}\times2\times10^{-7}}{5\times10^{-5}}
\approx2.4\times10^{15}\ \mathrm{cm^{-2}s^{-1}}.
\end{equation}
It would remove $2\times10^{13}$ atoms per $\mathrm{cm^2}$ in about 8 ms. Clean aluminium would therefore defeat the molecular route at this coverage. The alumina skin on the outer face must slow the leak by a factor of about $4.5/0.0083\approx540$. This is an order-of-magnitude requirement, since the real pressure under the gate was not computed and a constant flux was compared with an exponential decay.

More water relaxes the condition quickly. Suppose the pressure is proportional to $M_0$ and the dissolved fraction to the square root of pressure, as expected when $\mathrm{H_2}$ dissolves as separate atoms. The drain time then grows as $M_0/\sqrt{M_0}=\sqrt{M_0}$, while the required retention falls as $1/M_0$. Their ratio falls as $M_0^{-3/2}$. Going from one percent to a full monolayer, with all else fixed, reduces the demanded factor by about 1000, to order one. Integrating the loss with this square-root law gives factors of about 850 and 0.7 for the two coverages. A full monolayer, however, means $10^{20}$ molecules per $\mathrm{cm^3}$ of oxide, about 10 atm as an ideal gas and more if the oxide holds less $\mathrm{H_2}$ than a gas at the same pressure. Whether the gate stays attached and these proportionalities hold at such a pressure is not examined here.

If the skin does not hold the molecules, passivation at one percent coverage must rely on atoms captured before they pair. The supply count shows that 5\% capture would suffice; it does not show that this capture occurs.

\section{When hydrogen undoes its own work}

Atomic hydrogen can also strip a passivated site, forming $\mathrm{H_2}$ and restoring the dangling bond. Let $h$ be the atomic concentration at the interface, $a_p$ the coefficient for passivation and $a_s$ that for stripping. Then
\begin{equation}
\frac{dN}{dt}=h\left[-a_pN+a_s(N_0-N)\right].
\end{equation}
At steady state the bracket vanishes, so
\begin{equation}
\frac N{N_0}=\frac{a_s}{a_p+a_s}.
\end{equation}
The factor $h$ has cancelled. More atomic hydrogen brings the interface to this residual sooner but does not lower it. A one percent residual needs $a_s/a_p=1/99$. If stripping is stronger, atomic hydrogen alone leaves a larger residual. A later molecular stage could then finish the work, provided enough molecules are retained and the atoms they free are mostly lost without reacting. The same process limits step (\ref{step}): if the freed atom strips another site, the two events cancel.

The energies give a related warning. With the rough values above, step (\ref{step}) with a free atom left over costs $4.5-2.8=1.7$ eV, more than the 1.5 eV barrier. An elementary step cannot have a barrier below its energy rise. The rough energies are therefore inconsistent by at least 0.2 eV when combined in this way: 4.5 eV refers to atoms in vacuum, while 2.8 eV refers to bond breaking inside the oxide. With the larger vacuum bond energy of roughly 3.4 eV the step costs about 1.1 eV and the conflict disappears. In either case the reverse step, stripping by a free atom, is downhill.

Heat also breaks Si--H bonds. With an attempt rate of $10^{13}\ \mathrm{s^{-1}}$ and a single energy of 2.8 eV, the breaking rate is $3.1\times10^{-7}\ \mathrm{s^{-1}}$. Over 1800 s about 0.055\% of the bonds break if none is repaired. This is small beside the one percent target, though a spread of bond energies would raise it.

\section{The model beside a real gate}

The temperature, film thicknesses and defect density are in the range of aluminium-gated test capacitors. One percent of a monolayer is a deliberately small amount of water. A well-hydroxylated silica surface carries roughly a few times $10^{14}$ OH groups per $\mathrm{cm^2}$, over ten times the hydrogen assumed here, although heating and pumping before metallization can remove part of it. Modern gate oxides are much thinner than 100 nm. At fixed water per area, (\ref{tau}) makes the required retention proportional to $d$, so a 10 nm oxide would need one tenth of the time. The assumption most exposed in a real device is retention: at the water coverage, temperature and barriers assumed here, an isolated gate less than about 0.2 mm across, or one with a weak outer skin, can lose molecular hydrogen before enough of the slow defects react. This size is only a rough guide: barriers higher by 0.2 eV would raise it to about 1 mm for the half-hour anneal.

The explanation also needs a gate metal that reduces water. Without a partner for the oxygen, splitting water into $\mathrm{H_2}$ and $\mathrm{O_2}$ costs 2.5 eV per molecule. An inert metal over the same wet oxide would lack the aluminium source, though silicon itself can oxidize in water at a rate that depends on temperature. Nitrogen alone suffices when the gate is reactive, hydrogen-bearing species were trapped beneath it, and enough of the released hydrogen is captured before it escapes.

\section*{Computed results}
\begin{verbatim}
Al, H2O, Al2O3, H2 balance: -2 -3 1 3
Al, H2O, Al2O3, H balance: -2 -3 1 6
Al, SiOH, Al2O3, SiOSi, H2: -2 -6 1 3 3
Temperature: 723.15 K
Anneal time: 1800 s
Thermal energy kT: 0.06232 eV
Oxide thickness: 100 nm
Aluminium thickness: 500 nm
Gate radius: 0.5 mm
Defect density: 1e+12 cm^-2
Water monolayer: 1e+15 cm^-2
Water coverage: 1 %
Water density: 1e+13 cm^-2
Water mass: 0.299 ng/cm^2
Hydrogen atoms released: 2e+13 cm^-2
Hydrogen atoms per defect: 20
Required capture efficiency: 5 %
Break-even coverage, 2 per water: 0.05 %
Break-even coverage, 1 per water: 0.1 %
Aluminium atoms consumed: 6.67e+12 cm^-2
Fraction of Al film consumed: 2.21e-06
Alumina formation energy released: 17.4 eV
Water formation energy released: 2.5 eV
H2 bond energy, rough input: 4.5 eV
H2 bond, CCSD/cc-pVTZ + zero point: 4.42 eV
Reaction energy to 3 H2: -9.9 eV
Cost per free H from Al + water: 0.6 eV
Cost per free H from H2: 2.25 eV
Si-H bond energy, rough input: 2.8 eV
Energy per H bound at Si: -2.2 eV
Passivation prefactor: 1e-07 cm^3/s
Passivation barrier: 1.5 eV
Barrier spread: 0.06 eV
Passivation coefficient: 3.52e-18 cm^3/s
Initial H2 concentration: 1e+18 cm^-3
Initial passivation rate: 3.52 1/s
Time to 99%, one barrier: 1.42 s
Time to 99%, barrier spread: 4.43 s
Residual with 0.5 H2 per defect: 0.5
Retention needed, large-pool law: 1.31 s
Retention needed, finite pool: 1.45 s
Retention needed, with spread: 4.48 s
H2 diffusion in oxide: 4.39e-07 cm^2/s
Oxide crossing time: 0.000228 s
Slowest rim-escape time: 986 s
Depleted rim width: 13.9 um
Si-H breaking rate: 3.06e-07 1/s
Bonds broken in anneal, upper bound: 0.0551 %
H fraction in Al at about 1 atm: 2e-07
H diffusion in Al: 1e-05 cm^2/s
Drain time through clean Al: 8.3 ms
Leak reduction needed from skin: 540
\end{verbatim}
